# Negative, temperature-dependent Knight shifts from core polarisation by d spins: verification in Python

```python
# Result under test: Knight shifts can be negative and temperature dependent.
# K = sum_i H_i chi_i / (N_A mu_B), i = s contact, orbital, d core polarisation.
# A d spin polarises an s shell lying inside it with a negative contact density,
# and the slope of K against chi is close to H_d when the d term dominates
# the changes of both chi and K.
# H_i: hyperfine field per Bohr magneton; chi_i: molar susceptibility (emu/mol).
# Core model: hydrogenic 1s, d radial function r^3 exp(-k r), lengths in a0/Z.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, gammainc, gammaincc, expit

mu_b = const.physical_constants["Bohr magneton"][0] * 1e3  # erg/G
bohr_cm = const.physical_constants["Bohr radius"][0] * 100
ev_erg = const.e * 1e7
kb_ev = const.k / const.e
molar_moment = const.N_A * mu_b
chi_unit = const.N_A * mu_b**2 / ev_erg  # emu/mol per (state/eV/atom)

# ---------- signs of contact and orbital fields from current integrals ------
def density_1s(r):
    return np.exp(-2 * r) / np.pi

def density_slope(r, step=1e-5):
    return (density_1s(r + step) - density_1s(r - step)) / (2 * step)

angular = quad(lambda t: np.sin(t)**3, 0, np.pi)[0]
contact_current = 2*np.pi*angular*quad(lambda r: -density_slope(r), 0, 30)[0]
assert abs(contact_current / (8*np.pi/3*density_1s(0)) - 1) < 1e-6

# Current of a hydrogenic 3d orbital with m = 2 (normalisation cancels).
def d_density(r, t):
    return r**4 * np.exp(-2*r/3) * np.sin(t)**4

radial_x, radial_w = np.polynomial.legendre.leggauss(100)
r_q, wr_q = 40*(radial_x + 1), 40*radial_w
t_q, wt_q = np.pi/2*(radial_x + 1), np.pi/2*radial_w
rr, tt = np.meshgrid(r_q, t_q, indexing="ij")
volume = wr_q[:, None]*wt_q[None, :]*rr**2*np.sin(tt)
current = 2*d_density(rr, tt)/(rr*np.sin(tt))
orbital_field = np.sum(volume*current*np.sin(tt)/rr**2)
orbital_moment = 0.5*np.sum(volume*current*rr*np.sin(tt))
mean_inverse_cube = 1/(3**3*2*2.5*3)
assert abs(orbital_field/orbital_moment/(2*mean_inverse_cube) - 1) < 1e-6

# ---------- angular factor of s-d exchange ----------------------------------
c_q, wc_q = np.polynomial.legendre.leggauss(8)
y20 = np.sqrt(5/(16*np.pi))*(3*c_q**2 - 1)
s_q = np.sqrt(1 - c_q**2)
phi = np.arange(8)*2*np.pi/8
cos_gamma = (c_q[:, None, None]*c_q[None, :, None]
             + s_q[:, None, None]*s_q[None, :, None]*np.cos(phi))
p2_mean = np.mean((3*cos_gamma**2 - 1)/2, axis=2)
angular_exchange = np.pi*np.einsum("i,j,i,j,ij", wc_q, wc_q, y20, y20, p2_mean)
assert abs(angular_exchange - 1/5) < 1e-12

# ---------- core polarisation: Green function formula -----------------------
def green_factor(x):
    return 1/(2*x) - np.log(2*x) - x + 2.5 - np.euler_gamma

def response_formula(k):
    a = k + 1
    norm_squared = (2*k)**7/720
    def integrand(x):
        inner = 720/a**7*gammainc(7, a*x)/x**3
        outer = x**2*gammaincc(2, a*x)/a**2
        source = 0.2*norm_squared*x**3*np.exp(-k*x)*2*(inner + outer)
        return 4*x*np.exp(-x)*green_factor(x)*source
    return quad(integrand, 1e-9, 60, points=[0.5, 1.5, 4, 12], limit=300)[0]

# Independent road: diagonalise the nonlocal exchange problem.
def response_diagonal(k, size=30, strength=0.02):
    beta = np.sqrt(k)
    r = np.linspace(1e-10, 90/beta, 24001)
    weights = np.ones(r.size)
    weights[1:-1:2], weights[2:-1:2] = 4, 2
    weights *= (r[1] - r[0])/3
    basis, slopes, origin = [], [], []
    for n in range(size):
        norm = np.sqrt((2*beta)**3/((n + 1)*(n + 2)))
        poly = eval_genlaguerre(n, 2, 2*beta*r)
        lower = eval_genlaguerre(n - 1, 3, 2*beta*r) if n else 0*r
        decay = norm*np.exp(-beta*r)
        basis.append(decay*r*poly)
        slopes.append(decay*((1 - beta*r)*poly - 2*beta*r*lower))
        origin.append(norm*(n + 1)*(n + 2)/2)
    basis, slopes, origin = map(np.array, (basis, slopes, origin))
    hamiltonian = 0.5*(slopes*weights)@slopes.T - (basis*weights/r)@basis.T
    d_radial = np.sqrt((2*k)**7/720)*r**3*np.exp(-k*r)
    product = d_radial*basis
    inner = cumulative_trapezoid(r**2*product, r, axis=1, initial=0)
    outer = cumulative_trapezoid(product/r**3, r, axis=1, initial=0)
    potential = inner/r**3 + r**2*(outer[:, -1:] - outer)
    exchange = angular_exchange*(product*weights)@potential.T
    exchange = (exchange + exchange.T)/2
    assert abs(np.linalg.eigvalsh(hamiltonian)[0] + 0.5) < 1e-4
    logs = []
    for sign in (1, -1):
        vector = np.linalg.eigh(hamiltonian - sign*strength*exchange)[1][:, 0]
        logs.append(np.log((vector@origin)**2))
    return (logs[0] - logs[1])/(2*strength)

k_outside, k_inside = 0.5, 6.0
d_out, d_in = response_formula(k_outside), response_formula(k_inside)
diag_out, diag_in = response_diagonal(k_outside), response_diagonal(k_inside)
assert abs(diag_out/d_out - 1) < 5e-3
assert abs(diag_in/d_in - 1) < 5e-3
assert d_out < 0 < d_in
green_node = brentq(green_factor, 1, 2)
k_cross = brentq(response_formula, k_outside, k_inside)
core_z = 10
hydrogen_field = 8*np.pi/3*mu_b*density_1s(0)/bohr_cm**3/1e3
core_field = hydrogen_field*core_z**3*d_out/core_z

# ---------- model metal: susceptibilities from densities of states ----------
d_base, d_peak, peak_energy, peak_width = 1.5, 2.5, -0.03, 0.10
s_level, s_depth = 0.30, 8.0

def dos_d(e):
    return d_base + d_peak*np.exp(-(e - peak_energy)**2/(2*peak_width**2))

def dos_s(e):
    return s_level*np.sqrt(1 + e/s_depth)

energy = np.linspace(-1.5, 1.5, 30001)
nd, ns = dos_d(energy), dos_s(energy)
filled = np.trapezoid if hasattr(np, "trapezoid") else np.trapz
electron_number = filled((nd + ns)[:15001], energy[:15001])

def chemical_potential(temp):
    kt = kb_ev*temp
    def excess(mu):
        return filled((nd + ns)*expit((mu - energy)/kt), energy)-electron_number
    return brentq(excess, -0.3, 0.3, xtol=1e-13)

def susceptibilities(temp):
    kt, mu = kb_ev*temp, chemical_potential(temp)
    thermal = 1/(4*kt*np.cosh((energy - mu)/(2*kt))**2)
    return chi_unit*filled(ns*thermal, energy), chi_unit*filled(nd*thermal, energy)

# Definition of magnetisation: spin populations in a small field.
kt, mu, split = kb_ev*300, chemical_potential(300), 1e-3
up = filled(nd/2*expit((mu + split - energy)/kt), energy)
down = filled(nd/2*expit((mu - split - energy)/kt), energy)
assert abs(chi_unit*(up - down)/split/susceptibilities(300)[1] - 1) < 1e-3

# Low-temperature expansion at fixed electron number.
h = 1e-4
d_first = (dos_d(h) - dos_d(-h))/(2*h)
d_second = (dos_d(h) - 2*dos_d(0) + dos_d(-h))/h**2
total_first = d_first + (dos_s(h) - dos_s(-h))/(2*h)
expansion = np.pi**2/6*(kb_ev*50)**2*(
    d_second - d_first*total_first/(dos_d(0) + dos_s(0)))
change_50 = susceptibilities(50)[1]/chi_unit - dos_d(0)
assert abs(change_50/expansion - 1) < 0.03

# ---------- shift-susceptibility plot and separation ------------------------
field_s, field_d, field_orb = 5000.0, -1000.0, 1000.0  # kOe per mu_B
chi_orb, chi_dia = 20e-6, -20e-6
temperatures = np.array([50, 100, 200, 300, 500, 700, 1000])
chi_s, chi_d = np.array([susceptibilities(t) for t in temperatures]).T
scale = 1e3/molar_moment
k_s, k_d = field_s*chi_s*scale, field_d*chi_d*scale
k_orb = field_orb*chi_orb*scale
shift, chi_total = k_s + k_d + k_orb, chi_s + chi_d + chi_orb + chi_dia
slope, intercept = np.polyfit(chi_total, shift, 1)
fitted_field = slope/scale
assert abs(fitted_field/field_d - 1) < 0.02
assert np.all(shift < 0) and np.all(np.diff(shift) > 0)
assert abs(k_s[-1]/k_s[0] - 1) < 0.02

def separate(assumed_chi_s):
    matrix = np.array([[1, 1], [field_orb, fitted_field]])
    right = [chi_total[0] - chi_dia - assumed_chi_s,
             shift[0]/scale - field_s*assumed_chi_s]
    return np.linalg.solve(matrix, right)

found_orb, found_d = separate(chi_s[0])
biased_orb, biased_d = separate(1.2*chi_s[0])
assert abs(found_orb/chi_orb - 1) < 0.05
assert abs(found_d/chi_d[0] - 1) < 0.02

print(f"N_A mu_B = {molar_moment:.1f} emu/mol")
print(f"N_A mu_B^2 = {chi_unit*1e6:.3f} 1e-6 emu eV/mol")
print(f"Contact field, hydrogen 1s = {hydrogen_field:.1f} kOe/mu_B")
print(f"Green-function sign change at Zr = {green_node:.4f} a0")
print(f"d exponent / 1s exponent, outside case = {k_outside:.2f}")
print(f"Response D, outside: formula {d_out:.6f}, diagonalised {diag_out:.6f}")
print(f"d exponent / 1s exponent, inside case = {k_inside:.2f}")
print(f"Response D, inside: formula {d_in:.6f}, diagonalised {diag_in:.6f}")
print(f"Exponent ratio at sign change of D = {k_cross:.4f}")
print(f"Mean radius ratio d/1s at sign change = {3.5/k_cross/1.5:.4f}")
print(f"Core example: Z = {core_z}, d exponent = {core_z*k_outside:.1f} 1/a0")
print(f"Core example: relative density change = {d_out/core_z:.6f}")
print(f"Core example: 1s polarisation field = {core_field:.1f} kOe/mu_B")
print(f"d DOS: base {d_base:.2f}, peak {d_peak:.2f} states/eV/atom")
print(f"d peak: centre {peak_energy:.3f}, width {peak_width:.3f} eV")
print(f"s DOS at Fermi level {s_level:.2f} states/eV/atom, depth {s_depth:.1f} eV")
print(f"d DOS at Fermi level = {dos_d(0):.4f} states/eV/atom")
print(f"50 K change of thermal d DOS: direct {change_50:.6f} states/eV/atom")
print(f"50 K change of thermal d DOS: expansion {expansion:.6f} states/eV/atom")
print(f"Input H_s, H_d, H_orb = {field_s:.0f}, {field_d:.0f}, {field_orb:.0f} kOe/mu_B")
print(f"Input chi_orb, chi_dia = {chi_orb*1e6:.1f}, {chi_dia*1e6:.1f} 1e-6 emu/mol")
print("Table: T (K); chi_s, chi_d, chi_total (1e-6 emu/mol); K_s, K_d, K (%)")
for i, temp in enumerate(temperatures):
    print(f"{temp:5d} {chi_s[i]*1e6:8.3f} {chi_d[i]*1e6:8.2f} "
          f"{chi_total[i]*1e6:8.2f} {100*k_s[i]:8.4f} "
          f"{100*k_d[i]:8.4f} {100*shift[i]:8.4f}")
print(f"K_orb = {100*k_orb:.4f} %")
print(f"Relative change of K_s, 50 to 1000 K = {100*(k_s[-1]/k_s[0]-1):.3f} %")
print(f"Relative change of K_d, 50 to 1000 K = {100*(k_d[-1]/k_d[0]-1):.2f} %")
print(f"Fitted slope dK/dchi = {slope:.2f} mol/emu")
print(f"Fitted intercept at chi = 0: K = {100*intercept:.4f} %")
print(f"H_d from slope = {fitted_field:.2f} kOe/mu_B")
print(f"H_d from slope = {fitted_field/10:.2f} T/mu_B")
print(f"Separated at 50 K: chi_orb = {found_orb*1e6:.3f} 1e-6 emu/mol")
print(f"Separated at 50 K: chi_d = {found_d*1e6:.3f} 1e-6 emu/mol")
print(f"Separated at 50 K: K_orb = {100*field_orb*found_orb*scale:.4f} %")
print(f"Separated at 50 K: K_d = {100*fitted_field*found_d*scale:.4f} %")
print(f"With chi_s 20% too large: chi_orb = {biased_orb*1e6:.3f} 1e-6 emu/mol")
print(f"With chi_s 20% too large: chi_d = {biased_d*1e6:.3f} 1e-6 emu/mol")
print("finished without a failed check")
```

Running it gives:

```
N_A mu_B = 5584.9 emu/mol
N_A mu_B^2 = 32.328 1e-6 emu eV/mol
Contact field, hydrogen 1s = 166.9 kOe/mu_B
Green-function sign change at Zr = 1.3253 a0
d exponent / 1s exponent, outside case = 0.50
Response D, outside: formula -0.007611, diagonalised -0.007611
d exponent / 1s exponent, inside case = 6.00
Response D, inside: formula 0.200764, diagonalised 0.200803
Exponent ratio at sign change of D = 2.2331
Mean radius ratio d/1s at sign change = 1.0449
Core example: Z = 10, d exponent = 5.0 1/a0
Core example: relative density change = -0.000761
Core example: 1s polarisation field = -127.0 kOe/mu_B
d DOS: base 1.50, peak 2.50 states/eV/atom
d peak: centre -0.030, width 0.100 eV
s DOS at Fermi level 0.30 states/eV/atom, depth 8.0 eV
d DOS at Fermi level = 3.8900 states/eV/atom
50 K change of thermal d DOS: direct -0.006972 states/eV/atom
50 K change of thermal d DOS: expansion -0.007015 states/eV/atom
Input H_s, H_d, H_orb = 5000, -1000, 1000 kOe/mu_B
Input chi_orb, chi_dia = 20.0, -20.0 1e-6 emu/mol
Table: T (K); chi_s, chi_d, chi_total (1e-6 emu/mol); K_s, K_d, K (%)
   50    9.698   125.53   135.23   0.8683  -2.2476  -1.0213
  100    9.698   124.87   134.57   0.8683  -2.2358  -1.0094
  200    9.699   122.44   132.14   0.8683  -2.1923  -0.9659
  300    9.699   118.98   128.68   0.8683  -2.1304  -0.9039
  500    9.701   110.89   120.59   0.8685  -1.9856  -0.7590
  700    9.702   103.09   112.79   0.8686  -1.8459  -0.6192
 1000    9.704    93.43   103.14   0.8687  -1.6729  -0.4461
K_orb = 0.3581 %
Relative change of K_s, 50 to 1000 K = 0.055 %
Relative change of K_d, 50 to 1000 K = -25.57 %
Fitted slope dK/dchi = -179.23 mol/emu
Fitted intercept at chi = 0: K = 1.4024 %
H_d from slope = -1000.99 kOe/mu_B
H_d from slope = -100.10 T/mu_B
Separated at 50 K: chi_orb = 20.062 1e-6 emu/mol
Separated at 50 K: chi_d = 125.467 1e-6 emu/mol
Separated at 50 K: K_orb = 0.3592 %
Separated at 50 K: K_d = -2.2488 %
With chi_s 20% too large: chi_orb = 14.245 1e-6 emu/mol
With chi_s 20% too large: chi_d = 129.344 1e-6 emu/mol
finished without a failed check
```
